# Curie temperature with longitudinal spin fluctuations: a one-site model in closed form

## 1. Conventions and the general condition

- Each site carries a classical vector $\mathbf m_i$, the moment in units of $\mu_B$. Both its direction and its length $m_i$ fluctuate.
- Hamiltonian, with symmetric $J_{ij}\ge 0$:

$$H=\sum_i E(m_i)-\sum_{i\neq j}J_{ij}\,\mathbf m_i\cdot\mathbf m_j .$$

- The second sum counts each pair twice. All sites are equivalent, and $J_0=\sum_{j}J_{ij}>0$.
- $E(m)$ does not depend on temperature. The measure is $d^3m$, hence $m^2\,dm$ for the length.

**Mean field.** Replace the neighbours of a site by their average $\mathbf M=\langle\mathbf m\rangle$. Because each pair counts twice, the site energy is

$$E(m)-2J_0\,\mathbf M\cdot\mathbf m .$$

Expand the Boltzmann factor to first order in $\mathbf M$. Isotropy gives $\langle m_\alpha m_\beta\rangle=\delta_{\alpha\beta}\langle m^2\rangle/3$, so

$$\mathbf M=R(T)\,\mathbf M,\qquad R(T)=\frac{2J_0\langle m^2\rangle}{3k_BT},$$

$$\langle m^2\rangle=\frac{\int_0^\infty m^4e^{-E(m)/k_BT}\,dm}{\int_0^\infty m^2e^{-E(m)/k_BT}\,dm}.$$

A small $\mathbf M$ can first sustain itself at $R=1$:

$$\boxed{k_BT_c=\tfrac23J_0\,\langle m^2\rangle(T_c)}$$

The unknown $T_c$ stands on both sides. The task is now to find an $E(m)$ for which the equation can be solved by hand.

## 2. The model: one site, two parameters

Take

$$E(m)=A\left(m-\frac{m_0^2}{m}\right)^2,\qquad A>0 .$$

- The minimum lies at $m=m_0$, with $E(m_0)=0$ and curvature $E''(m_0)$, where $E''(m_0)/A=8$.
- For $m_0\to0$ at fixed $m>0$, $E\to Am^2$.
- One function therefore contains both a stiff moment (large $A$) and a parabola ($m_0=0$).

**Stability.** From $2\,\mathbf m_i\cdot\mathbf m_j\le m_i^2+m_j^2$, the coupling energy is at least $-J_0\sum_i m_i^2$. For $J_0<A$ the total energy is bounded below. For $J_0>A$ it is not: parallel moments of length $M$ have energy $E(M)-J_0M^2$ per site, which falls without limit as $M$ grows.

## 3. The average in closed form

Write $a=A/k_BT$ and $b=Am_0^4/k_BT$. Up to a constant factor that cancels in averages, the Boltzmann factor is $e^{-am^2-b/m^2}$. Define

$$Z_n=\int_0^\infty m^n e^{-am^2-b/m^2}\,dm .$$

**Step 1: $Z_0$.** Complete the square:

$$am^2+\frac b{m^2}=v^2+2\sqrt{ab},\qquad v=\sqrt a\,m-\frac{\sqrt b}{m}.$$

The substitution $m\to\sqrt{b/a}/m$ turns $v$ into $-v$ and $dm$ into $\sqrt{b/a}\,dm/m^2$. Take half the sum of the old and new forms and use $dv=(\sqrt a+\sqrt b/m^2)\,dm$:

$$Z_0=\frac{e^{-2\sqrt{ab}}}{2\sqrt a}\int_{-\infty}^{\infty}e^{-v^2}dv=\frac12\sqrt{\frac{\pi}{a}}\;e^{-2\sqrt{ab}} .$$

**Step 2: higher moments.** Each $-\partial/\partial a$ at fixed $b$ brings down a factor $m^2$. With $r=\sqrt{b/a}=m_0^2$ and $s=\tfrac12/a=\tfrac12k_BT/A$,

$$Z_2=(r+s)Z_0,\qquad Z_4=(r^2+3rs+3s^2)Z_0,$$

$$Z_6=(r^3+6r^2s+15rs^2+15s^3)Z_0 .$$

**Step 3: ratio.** Introduce the reduced temperature $t=s/r=k_BT/(2Am_0^2)$. Then

$$\langle m^2\rangle=\frac{Z_4}{Z_2}=m_0^2\,\frac{1+3t+3t^2}{1+t}.$$

The numerator exceeds the denominator for $t>0$. Hence $\langle m^2\rangle>m_0^2$ at every $T>0$.

## 4. Solving for the Curie temperature

Put $j=J_0/A$. Inserting the average gives

$$R(T)=j\left[1+\frac{1}{3t(1+t)}\right].$$

$R$ falls steadily with $t$, from infinity to $j$. For $0<j<1$ there is one crossing of $R=1$:

$$t^2+t=\frac{j}{3(1-j)} .$$

The positive root, with $k_BT_c=2Am_0^2t$, is

$$\boxed{k_BT_c=Am_0^2\left[\sqrt{\frac{3+j}{3(1-j)}}-1\right]}$$

For $j\ge1$ and $m_0>0$, $R>1$ at every finite temperature and no $T_c$ exists.

**The transition is continuous.** Take $\mathbf M$ along $z$ and keep the next order in $M$:

$$M=R\,M+\frac{\kappa_4}{6}\left(\frac{2J_0M}{k_BT}\right)^3,\qquad \kappa_4=\frac{\langle m^4\rangle}{5}-\frac{\langle m^2\rangle^2}{3}.$$

With $\langle m^4\rangle=Z_6/Z_2$,

$$\kappa_4=-m_0^4\,\frac{2+9t+12t^2}{15(1+t)^2}<0 .$$

A small nonzero $M$ thus requires $R>1$, that is $T<T_c$, and it shrinks to zero at $T_c$.

## 5. The two limits

**Deep minimum.** Hold $J_0$ and $m_0$ fixed and let $A$ grow, so $j\to0$. Expanding the root gives

$$k_BT_c=\tfrac23J_0m_0^2\left[1+\tfrac23\,\frac{J_0}{A}+\dots\right].$$

The leading term is the Heisenberg mean-field result for fixed length $m_0$. The first correction is positive: the softer the length, the higher $T_c$.

**Parabola.** For $m_0=0$, $E=Am^2$ and $\langle m^2\rangle=\tfrac32k_BT/A$. The temperature cancels:

$$R=\frac{J_0}{A}\quad\text{at every }T .$$

The condition $R=1$ becomes $J_0=A$, a Stoner-type criterion that selects a coupling and no temperature.

**Two sites without mean field.** For the parabola the criterion can be checked on a pair. In a field $h$ along $z$, the $z$ components $x,y$ have energy

$$A(x^2+y^2)-2Jxy-h(x+y).$$

For $J<A$ the Boltzmann weight is Gaussian, and its mean lies at the energy minimum:

$$\langle x\rangle=\langle y\rangle=\frac{h}{2(A-J)} .$$

Mean-field theory for the same pair, with $J_0=J$, gives $AM=h/2+JM$. Its solution is the same expression. Both responses diverge at $J=A$, at any temperature.

## 6. Numbers on the fcc lattice of Co

Place one moment on each site of an fcc lattice, the lattice of fcc Co, and couple the 12 nearest neighbours. All energies and lengths below are assumed model parameters, so the resulting temperatures belong to the model.

- Assumed pair coupling: $J_1=$ 6 meV, hence $J_0=12J_1=$ 72.0 meV.
- Assumed length at the minimum: $m_0=$ 1.5.
- Assumed stiffness parameter: $A=$ 240 meV, hence $j=$ 0.300.

Results:

- Closed formula: $k_BT_c=$ 137 meV, or $T_c=$ 1589 K.
- Fixed length $m_0$: $T_H=2J_0m_0^2/(3k_B)=$ 1253 K.
- Reduced temperature at the transition: $t_c=$ 0.127.
- Mean square moment there: $\langle m^2\rangle=$ 2.85, against $m_0^2=$ 2.25.

**Comparison with the general statement.** Inserting this $\langle m^2\rangle$ into $\tfrac23J_0\langle m^2\rangle$ returns 137 meV, the value of $k_BT_c$ above. Dividing the general condition by its fixed-length form gives

$$\frac{T_c}{T_H}=\frac{\langle m^2\rangle(T_c)}{m_0^2}.$$

The table varies the assumed $A$ at fixed $J_0$ and $m_0$. The fourth column uses the closed formula for $T_c$, the fifth the average of Section 3.

| $A$ (meV) | $J_0/A$ | $T_c$ (K) | $T_c/T_H$ | $\langle m^2\rangle(T_c)/m_0^2$ |
|---|---|---|---|---|
| 2400 | 0.0300 | 1279 | 1.021 | 1.021 |
| 240 | 0.300 | 1589 | 1.268 | 1.268 |
| 80 | 0.900 | 5443 | 4.343 | 4.343 |

The first row approaches the Heisenberg limit. In the last row $J_0$ is close to $A$, and the gain in $\langle m^2\rangle$ sets most of $T_c$.

## 7. Which length belongs in a fixed-length estimate?

At $T=0$ the ordered state minimises $E(M)-J_0M^2$. Setting the derivative to zero gives

$$M_0=\frac{m_0}{(1-j)^{1/4}} .$$

The exchange field stretches the moment beyond $m_0$. For $A=$ 240 meV, $M_0=$ 1.64.

A fixed-length estimate with $M_0$ in place of $m_0$ yields 1498 K. This lies above $T_H$ and below $T_c$. For these parameters, neither the length at the minimum of $E$ nor the ground-state length reproduces $T_c$; the thermal average at $T_c$ does.

## 8. Exercises

**1. From temperature to coupling.** Keep $m_0$ and $A=$ 240 meV. Which $J_1$ gives $T_c=$ 1200 K?

*Solution.* Solve $R=1$ for $j$:

$$j=\frac{3t(1+t)}{1+3t+3t^2}.$$

Here $t=$ 0.0957, so $j=$ 0.239 and $J_1=jA/12=$ 4.79 meV.

**2. The role of the measure.** Replace $m^2\,dm$ by $dm$, with directions still uniform. Find $T_c$ and the criterion for the parabola.

*Solution.* The average becomes $Z_2/Z_0=r+s$. The condition $k_BT=\tfrac23J_0(r+s)$ gives

$$k_BT_c'=\frac{2J_0m_0^2}{3-j} .$$

With the parameters of Section 6, $T_c'=$ 1393 K, below the $T_c$ found there. For $m_0=0$ the condition reads $A=J_0/3$ instead of $A=J_0$. The deep-minimum limit $\tfrac23J_0m_0^2$ is unchanged. The factor $m^2$ therefore affects $T_c$ through the fluctuations of the length.